# Screening constants of the 2p energy and spin-orbit splitting in atoms: a program that tests the result

```python
# 2p spin-orbit screening constants of Si, Ar, Fe, Cu (atomic units inside, eV/angstrom printed).
# Under test: in a central potential V the splitting D = E(2p3/2)-E(2p1/2) is, to order alpha^2,
#   D1 = (3 alpha^2/4) <V'/r>, equal to alpha^2 Z^4/32 for V=-Z/r (exact: times 1+5(Z alpha)^2/8+..).
# sigma_so: D = alpha^2 (Z-sigma)^4/32 ; sigma_1: same with D1 ; sigma_D: exact Coulomb Dirac formula;
# sigma_3, sigma_inv, sigma_r, sigma_T, sigma_E from <r^-3>=z^3/24, <1/r>=z/4, <r>=5/z, T=z^2/8,
# eps=-z^2/8 with z=Z-sigma. V=(s-Z)/r is the spherical nonrelativistic LDA (Slater+VWN) potential,
# N(r) enclosed electrons, W(r) potential of charge outside r, Q=r^2 V', Qbar its mean with P^2/r^3.
# Radial variable x=ln r, P=sqrt(r) u, f=sum occ u^2 r^2 (electrons per unit x).
import numpy as np, sympy as sp
from scipy.constants import fine_structure as alpha, physical_constants as pc
from scipy.linalg import eigh
from scipy.special import sici
from scipy.interpolate import make_interp_spline
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, dft, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0]*1e10
C = 1/alpha

class Grid:
    def __init__(g, h):
        g.h = h
        g.x = np.arange(-26.0, 3.6, h)
        g.r = np.exp(g.x)
        d = np.subtract.outer(np.arange(len(g.x)), np.arange(len(g.x)))
        dd = np.where(d == 0, 1, d).astype(float)
        g.T = np.where(d == 0, np.pi**2/3, 2*(-1.0)**np.abs(d)/dd**2)/h**2
        g.S = h*(0.5 + sici(np.pi*np.abs(d))[0]*np.sign(d)/np.pi)
        g.i1 = int(np.searchsorted(g.x, -14.0))
    def orbitals(g, Z, s, l, k):
        i0 = 0 if l == 0 else g.i1
        r = g.r[i0:]
        shift = -Z**2/(l+1)**2
        M = 0.5*g.T[i0:, i0:] + np.diag(0.5*(l+0.5)**2 + r*(s[i0:]-Z) - shift*r*r)
        mu, v = eigh(np.diag(r*r), M, subset_by_index=[len(r)-k, len(r)-1])
        u = np.zeros((k, len(g.r)))
        u[:, i0:] = v[:, ::-1].T
        u /= np.sqrt(g.h*(u*u*g.r**2).sum(1))[:, None]
        return shift + 1/mu[::-1], u
    def hartree(g, f):
        return g.S @ f, g.h*(f/g.r).sum() - g.S @ (f/g.r)
    def mean(g, u, a):
        return g.h*(u*u*g.r**2*a).sum()
    def ddx(g, a):
        return make_interp_spline(g.x, a, k=7).derivative()(g.x)

def lda_atom(g, Z, occ):
    r = g.r
    s = 0.9*Z*(1 - 1/(1 + 0.53625*r*Z**(1/3)/0.8853)**2)
    mask = r < 12
    X, F = [], []
    for it in range(200):
        sol = {l: g.orbitals(Z, s, l, len(o)) for l, o in occ.items()}
        f = sum(np.array(o) @ sol[l][1]**2 for l, o in occ.items())*r*r
        N, W = g.hartree(f)
        xc = libxc.eval_xc('lda,vwn', f/(4*np.pi*r**3), spin=0, deriv=1)
        exc, vxc = np.ravel(xc[0]), np.ravel(xc[1][0])
        s_out = N + r*W + r*vxc
        res = s_out - s
        if np.abs(res[mask]).max() < 1e-7:
            break
        X, F = (X+[s])[-8:], (F+[res])[-8:]
        if it < 4:
            s = s + 0.2*res
        else:
            dX, dF = np.diff(X, axis=0), np.diff(F, axis=0)
            gam = np.linalg.lstsq(dF[:, mask].T, res[mask], rcond=None)[0]
            s = s + 0.3*res - gam @ (dX + 0.3*dF)
    assert np.abs(res[mask]).max() < 1e-7
    band = sum(np.array(o) @ sol[l][0] for l, o in occ.items())
    Etot = band + g.h*(f*(exc - vxc - 0.5*(N/r + W))).sum()
    return dict(s=s_out, sol=sol, N=N, W=W, vxc=vxc, E=Etot)

def dirac_level(g, Z, s, kappa, guess, c):
    # outward Runge-Kutta shooting for (P, c*small component), zero of P at the outer wall
    n = 8000
    xx = np.linspace(-14.0, np.log(24/np.sqrt(-2*guess)), 2*n+1)
    dx = xx[2]-xx[0]
    r, U = np.exp(xx), Z - make_interp_spline(g.x, s, k=7)(xx)
    gam = np.sqrt(kappa**2 - (Z/c)**2)
    y0 = np.array([1.0, (gam+kappa)*c*c/Z if kappa > 0 else -Z/(gam-kappa)])
    I = np.eye(2)
    def wall(E):
        A = np.zeros((2*n+1, 2, 2))
        A[:, 0, 0], A[:, 1, 1] = -kappa, kappa
        A[:, 0, 1] = 2*r + (r*E+U)/c**2
        A[:, 1, 0] = -(r*E+U)
        K1, Am, A1 = A[0:-1:2], A[1::2], A[2::2]
        K2 = Am + 0.5*dx*(Am @ K1)
        K3 = Am + 0.5*dx*(Am @ K2)
        K4 = A1 + dx*(A1 @ K3)
        M = I + dx/6*(K1 + 2*K2 + 2*K3 + K4)
        while len(M) > 1:
            if len(M) % 2:
                M = np.concatenate([M, I[None]])
            M = M[1::2] @ M[0::2]
        return (M[0] @ y0)[0]
    return brentq(wall, 1.15*guess, 0.9*guess, xtol=1e-12, rtol=1e-14)

def dirac_pair(g, Z, s, guess, c=C):
    return dirac_level(g, Z, s, 1, guess, c), dirac_level(g, Z, s, -2, guess, c)
def coulomb(z, nr, kappa):
    return C*C*((1 + (z/C/(nr + np.sqrt(kappa**2-(z/C)**2)))**2)**-0.5 - 1)
coulomb_split = lambda z: coulomb(z, 0, -2) - coulomb(z, 1, 1)
hyd = lambda z: alpha**2*z**4/32
sig_so = lambda Z, D: Z - (32*D/alpha**2)**0.25
def first_order(g, Z, s):
    e, u = g.orbitals(Z, s, 1, 1)
    Q = Z - s + g.ddx(s)
    return e[0], u[0], Q, 0.75*alpha**2*g.mean(u[0], Q/g.r**3)

# angular factor by diagonalization
Lp, Sp = np.diag([2**0.5]*2, 1), np.diag([1.0], 1)
LS = np.kron(np.diag([1., 0, -1]), np.diag([.5, -.5])) + 0.5*(np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp))
ev = np.linalg.eigvalsh(LS)
assert np.allclose(ev, [-1, -1, .5, .5, .5, .5])
# hydrogenic moments and Dirac series, symbolically
rs, Zs, y = sp.symbols('r Z y', positive=True)
P2 = rs**4*sp.exp(-Zs*rs)
nrm = sp.integrate(P2, (rs, 0, sp.oo))
for p, val in [(-3, Zs**3/24), (-1, Zs/4), (1, 5/Zs)]:
    assert sp.simplify(sp.integrate(P2*rs**p, (rs, 0, sp.oo))/nrm - val) == 0
lev = lambda nr, k: 1/sp.sqrt(1 + y/(nr + sp.sqrt(k*k - y))**2)
dif = lev(0, 2) - lev(1, 1)
co = [sp.nsimplify(sp.simplify(sp.diff(dif, y, k).subs(y, 0)/sp.factorial(k))) for k in range(4)]
assert co[:3] == [0, 0, sp.Rational(1, 32)] and co[3]/co[2] == sp.Rational(5, 8)
# both solvers against Coulomb levels
g = Grid(0.12)
zero = np.zeros_like(g.r)
for l in (0, 1, 2):
    e = g.orbitals(29, zero, l, 2)[0]
    assert np.allclose(e, -29**2/2/np.array([l+1, l+2])**2, rtol=1e-7)
assert abs(first_order(g, 29, zero)[3]/hyd(29) - 1) < 1e-7
for Z in (14, 29, 60):
    a, b = dirac_pair(g, Z, zero, -Z**2/8)
    assert abs(a/coulomb(Z, 1, 1)-1) < 1e-8 and abs(b/coulomb(Z, 0, -2)-1) < 1e-8

slater = 2*0.85 + 7*0.35
print(f"alpha = {alpha:.9f}, hartree = {EV:.5f} eV, bohr = {ANG:.6f} angstrom")
print(f"alpha^2/32 hartree = {alpha**2/32*EV:.5e} eV")
print(f"L.S eigenvalues {ev[0]:.2f}, {ev[-1]:.2f}; Dirac series coefficients {co[2]}, {co[3]/co[2]}")
print(f"Slater-rule sigma (2s,2p) = {slater:.2f}")
atoms = [('Si', 14, {0: [2., 2, 2], 1: [6., 2]}, 0.6, 0.05),
         ('Ar', 18, {0: [2., 2, 2], 1: [6., 6]}, 2.1, 0.05),
         ('Fe', 26, {0: [2., 2, 2, 2], 1: [6., 6], 2: [6.]}, 13.0, 0.5),
         ('Cu', 29, {0: [2., 2, 2, 1], 1: [6., 6], 2: [10.]}, 20.0, 0.5)]
out = {}
for name, Z, occ, rough, drough in atoms:
    A = lda_atom(g, Z, occ)
    s, r = A['s'], g.r
    eps, u, Q, D1 = first_order(g, Z, s)
    e12, e32 = dirac_pair(g, Z, s, eps)
    D = e32 - e12
    # Gauss law, virial theorem, energy decomposition
    sH = A['N'] + r*A['W']
    mid = (r > 1e-3) & (r < 5)
    assert np.abs(sH - g.ddx(sH) - A['N'])[mid].max() < 1e-4 and abs(A['N'][-1]-Z) < 1e-6
    T = g.h*(0.5*u @ g.T @ u + 9/8*u @ u)
    assert abs(2*T/g.mean(u, Q/r) - 1) < 1e-5
    Wm, Xm = g.mean(u, A['W']), g.mean(u, g.ddx(r*A['vxc'])/r)
    assert abs((-T + Wm + Xm)/eps - 1) < 1e-5
    # first-order formula as the large-c limit of the Dirac splitting; excess scales as 1/c^2
    exc = [D/D1 - 1]
    for m in (2, 10):
        a, b = dirac_pair(g, Z, s, eps, m*C)
        exc.append((b-a)*m*m/D1 - 1)
    assert abs(exc[2]) < 1e-3 and abs(exc[0]/exc[1]/4 - 1) < 0.08
    r3, r2, r1, rm = [g.mean(u, r**p) for p in (-3., -2., -1., 1.)]
    Qb, Z3 = g.mean(u, Q/r**3)/r3, (24*r3)**(1/3)
    so, s1, sE = sig_so(Z, D), sig_so(Z, D1), Z - np.sqrt(-8*eps)
    sD = Z - brentq(lambda z: coulomb_split(z) - D, 5, Z)
    s3, si, sr, sT = Z-Z3, Z-4*r1, Z-5/rm, Z-np.sqrt(8*T)
    assert Z3 < Qb < Z and r2/r3 < 0.5*rm
    assert so < s1 < s3 < si < sr < sE and so < sD < slater < sE and sT < sE
    assert abs((sig_so(Z, 1.001*D)-so)/(-(Z-so)*0.001/4) - 1) < 1e-3
    # frozen-potential removal of all n>=3 electrons, and of one 1s electron
    fo, nout = np.zeros_like(r), 0
    for l, o in occ.items():
        for k, n_el in enumerate(o):
            if k + l + 1 >= 3:
                fo += n_el*A['sol'][l][1][k]**2*r*r
                nout += n_el
    ch = []
    for f in (fo, A['sol'][0][1][0]**2*r*r):
        N, W = g.hartree(f)
        st = s - N - r*W
        et = g.orbitals(Z, st, 1, 1)[0][0]
        a, b = dirac_pair(g, Z, st, et)
        ch.append((sig_so(Z, b-a) - so, Z - np.sqrt(-8*et) - sE))
    assert ch[0][1] < 0 and abs(ch[0][0]) < 0.25*abs(ch[0][1])
    assert ch[1][0] < 0 and abs(ch[1][0]) > 5*abs(ch[0][0])/nout
    out[name] = (Z, D, D1, so, sE, eps, A['E'])
    zr = Z - sig_so(Z, rough/EV)
    print(f"{name} Z={Z}: eps={eps*EV:.3f}, E(1/2)={e12*EV:.3f}, E(3/2)={e32*EV:.3f} eV")
    print(f"{name} D={D*EV:.4f}, D1={D1*EV:.4f}, bare Z^4 law={hyd(Z)*EV:.4f} eV")
    print(f"{name} D/D1-1={100*exc[0]:.2f} %, 5(Z alpha)^2/8={62.5*(Z*alpha)**2:.2f} %")
    print(f"{name} sigma_so={so:.3f}, sigma_1={s1:.3f}, sigma_D={sD:.3f}, sigma_E={sE:.3f}")
    print(f"{name} sigma_3={s3:.3f}, sigma_inv={si:.3f}, sigma_T={sT:.3f}, sigma_r={sr:.3f}")
    print(f"{name} <r^-3>={r3/ANG**3:.1f} A^-3, <1/r>={r1/ANG:.3f} A^-1, Z3={Z3:.3f}, Qbar={Qb:.3f}")
    print(f"{name} <r>={rm*ANG:.4f} A, <r^-2>/<r^-3>={r2/r3*ANG:.4f} A")
    print(f"{name} T={T*EV:.2f}, <W>={Wm*EV:.2f}, <(r vxc)'>={Xm*EV:.2f} eV")
    print(f"{name} remove {nout:.0f} outer e: d sigma_so={ch[0][0]:.3f}, d sigma_E={ch[0][1]:.3f}")
    print(f"{name} remove one 1s e: d sigma_so={ch[1][0]:.3f}, d sigma_E={ch[1][1]:.3f}")
    print(f"{name} rough measured input {rough}+-{drough} eV: sigma={Z-zr:.2f}+-{zr*drough/rough/4:.2f}")

# sigma_so is nearly constant while sigma_E grows with Z
sos = [v[3] for v in out.values()]
sEs = [v[4] for v in out.values()]
assert np.all(np.diff(sEs) > 0) and np.ptp(sos) < 0.2*np.ptp(sEs)
# grid change for copper
g2 = Grid(0.15)
A2 = lda_atom(g2, 29, atoms[3][2])
e2, _, _, D2 = first_order(g2, 29, A2['s'])
assert abs(D2/out['Cu'][2]-1) < 1e-4 and abs(e2/out['Cu'][5]-1) < 1e-5
# argon in an even-tempered Gaussian basis
bas = [[0, [0.06*2.0**k, 1.0]] for k in range(26)] + [[1, [0.06*2.0**k, 1.0]] for k in range(17)]
mol = gto.M(atom='Ar 0 0 0', basis={'Ar': bas}, verbose=0)
mf = dft.RKS(mol, xc='lda,vwn')
mf.chkfile = None
mf.grids.atom_grid = (200, 26)
mf.grids.prune = None
Eg = mf.kernel()
assert mf.converged and abs(Eg-out['Ar'][6]) < 3e-3 and abs(mf.mo_energy[2]-out['Ar'][5]) < 1e-3
print(f"Ar total energy: radial {out['Ar'][6]*EV:.2f} eV, Gaussian {Eg*EV:.2f} eV")
print(f"Ar 2p eigenvalue, Gaussian basis: {mf.mo_energy[2]*EV:.3f} eV")

Zs_ = np.array([v[0] for v in out.values()], float)
Ds_ = np.array([v[1] for v in out.values()])
best = minimize_scalar(lambda t: (np.log(hyd(Zs_-t)/Ds_)**2).sum(), bounds=(0, 8),
                       method='bounded', options={'xatol': 1e-9}).x
assert min(sos) <= best <= max(sos)
print(f"spread of sigma_so = {np.ptp(sos):.3f}, spread of sigma_E = {np.ptp(sEs):.3f}")
print(f"best single sigma (least squares in ln D) = {best:.3f}")
for lab, t in [('best', best), ('Slater', slater), ('sigma_E', np.array(sEs))]:
    pred = hyd(Zs_-t)
    print(f"{lab} D (eV) Si Ar Fe Cu: " + " ".join(f"{v*EV:.3f}" for v in pred))
    print(f"{lab} error (%): " + " ".join(f"{100*(v-1):.1f}" for v in pred/Ds_))
print("tests ok")
```

Output:

```
alpha = 0.007297353, hartree = 27.21139 eV, bohr = 0.529177 angstrom
alpha^2/32 hartree = 4.52826e-05 eV
L.S eigenvalues -1.00, 0.50; Dirac series coefficients 1/32, 5/8
Slater-rule sigma (2s,2p) = 4.15
Si Z=14: eps=-95.646, E(1/2)=-96.434, E(3/2)=-95.784 eV
Si D=0.6491, D1=0.6432, bare Z^4 law=1.7396 eV
Si D/D1-1=0.91 %, 5(Z alpha)^2/8=0.65 %
Si sigma_so=3.058, sigma_1=3.083, sigma_D=3.069, sigma_E=8.697
Si sigma_3=3.528, sigma_inv=4.180, sigma_T=4.116, sigma_r=4.727
Si <r^-3>=322.9 A^-3, <1/r>=4.639 A^-1, Z3=10.472, Qbar=12.369
Si <r>=0.2853 A, <r^-2>/<r^-3>=0.0946 A
Si T=332.32, <W>=246.19, <(r vxc)'>=-9.52 eV
Si remove 4 outer e: d sigma_so=-0.077, d sigma_E=-1.358
Si remove one 1s e: d sigma_so=-1.212, d sigma_E=-1.686
Si rough measured input 0.6+-0.05 eV: sigma=3.27+-0.22
Ar Z=18: eps=-229.758, E(1/2)=-232.488, E(3/2)=-230.248 eV
Ar D=2.2395, D1=2.2086, bare Z^4 law=4.7536 eV
Ar D/D1-1=1.40 %, 5(Z alpha)^2/8=1.08 %
Ar sigma_so=3.087, sigma_1=3.139, sigma_D=3.115, sigma_E=9.781
Ar sigma_3=3.596, sigma_inv=4.243, sigma_T=4.196, sigma_r=4.778
Ar <r^-3>=840.4 A^-3, <1/r>=6.499 A^-1, Z3=14.404, Qbar=16.319
Ar <r>=0.2001 A, <r^-2>/<r^-3>=0.0701 A
Ar T=648.14, <W>=432.73, <(r vxc)'>=-14.35 eV
Ar remove 8 outer e: d sigma_so=-0.177, d sigma_E=-2.633
Ar remove one 1s e: d sigma_so=-1.095, d sigma_E=-1.567
Ar rough measured input 2.1+-0.05 eV: sigma=3.33+-0.09
Fe Z=26: eps=-695.299, E(1/2)=-710.657, E(3/2)=-698.118 eV
Fe D=12.5390, D1=12.2028, bare Z^4 law=20.6931 eV
Fe D/D1-1=2.76 %, 5(Z alpha)^2/8=2.25 %
Fe sigma_so=3.061, sigma_1=3.216, sigma_D=3.161, sigma_E=11.703
Fe sigma_3=3.691, sigma_inv=4.353, sigma_T=4.320, sigma_r=4.904
Fe <r^-3>=3122.1 A^-3, <1/r>=10.227 A^-1, Z3=22.309, Qbar=24.270
Fe <r>=0.1254 A, <r^-2>/<r^-3>=0.0460 A
Fe T=1598.80, <W>=930.93, <(r vxc)'>=-27.43 eV
Fe remove 16 outer e: d sigma_so=-0.266, d sigma_E=-4.698
Fe remove one 1s e: d sigma_so=-0.994, d sigma_E=-1.446
Fe rough measured input 13.0+-0.5 eV: sigma=2.85+-0.22
Cu Z=29: eps=-911.071, E(1/2)=-936.334, E(3/2)=-915.721 eV
Cu D=20.6138, D1=19.9360, bare Z^4 law=32.0275 eV
Cu D/D1-1=3.40 %, 5(Z alpha)^2/8=2.80 %
Cu sigma_so=3.025, sigma_1=3.241, sigma_D=3.171, sigma_E=12.634
Cu sigma_3=3.723, sigma_inv=4.396, sigma_T=4.365, sigma_r=4.963
Cu <r^-3>=4541.1 A^-3, <1/r>=11.624 A^-1, Z3=25.277, Qbar=27.260
Cu <r>=0.1101 A, <r^-2>/<r^-3>=0.0407 A
Cu T=2064.19, <W>=1187.11, <(r vxc)'>=-34.00 eV
Cu remove 19 outer e: d sigma_so=-0.287, d sigma_E=-5.660
Cu remove one 1s e: d sigma_so=-0.975, d sigma_E=-1.438
Cu rough measured input 20.0+-0.5 eV: sigma=3.22+-0.16
Ar total energy: radial -14311.73 eV, Gaussian -14311.72 eV
Ar 2p eigenvalue, Gaussian basis: -229.758 eV
spread of sigma_so = 0.062, spread of sigma_E = 3.937
best single sigma (least squares in ln D) = 3.063
best D (eV) Si Ar Fe Cu: 0.648 2.254 12.533 20.492
best error (%): -0.2 0.6 -0.0 -0.6
Slater D (eV) Si Ar Fe Cu: 0.426 1.666 10.321 17.268
Slater error (%): -34.3 -25.6 -17.7 -16.2
sigma_E D (eV) Si Ar Fe Cu: 0.036 0.207 1.892 3.249
sigma_E error (%): -94.5 -90.8 -84.9 -84.2
tests ok
```
